# Dislocation core energies from periodic dipoles with corrected image sums

## Two cells and two apparent core energies

A dipole of $\tfrac12\langle111\rangle$ screw dislocations in bcc tungsten, described by the Finnis–Sinclair potential, was relaxed in two cells of similar size. One has 672 atoms and measures $62.02\times62.67$ Å; the other has 720 atoms and measures $46.52\times89.53$ Å. If the elastic energy of one isolated dipole is subtracted, the core energies are $-0.1515$ and $+0.0116$ eV/Å. If the periodic images are included, they are $0.2358$ and $0.2365$ eV/Å.

The negative sign is no fault in itself, because a core energy depends on the chosen core radius. The dependence on cell shape is the fault. Its cure needs two lattice sums, one for displacements and one for energies, and both depend on the order of summation until they are corrected.

## The field of one dipole

The lines run along $z$. The cell has in-plane periods $\mathbf c_1,\mathbf c_2$ and area $S$. The line $+\mathbf b$ is at $\mathbf r_1$, the line $-\mathbf b$ is at $\mathbf r_2$, and $\mathbf d=\mathbf r_2-\mathbf r_1$. Linear elasticity is assumed outside the cores. The algebra holds in atomic units or any other consistent units; numbers are in eV and Å.

Try $\mathbf u=\mathbf a f(z_p)$ with $z_p=x+py$. With $Q_{ik}=C_{i1k1}$, $R_{ik}=C_{i1k2}$ and $T_{ik}=C_{i2k2}$, equilibrium requires
$$[Q+p(R+R^T)+p^2T]\mathbf a=0.$$
Define $\mathbf l=(R^T+pT)\mathbf a$. Then $\sigma_{j2}=l_jf'$. The equilibrium equation gives $(Q+pR)\mathbf a=-p\mathbf l$, hence $\sigma_{j1}=-pl_jf'$. The stress therefore follows from a vector $\boldsymbol\varphi=\mathbf l f$:
$$\sigma_{j1}=-\partial_y\varphi_j,\qquad \sigma_{j2}=\partial_x\varphi_j.$$
Solving the definition of $\mathbf l$ for $p\mathbf a$, and inserting it in $p\mathbf l=-Q\mathbf a-R(p\mathbf a)$, gives
$$\begin{pmatrix}-T^{-1}R^T&T^{-1}\\RT^{-1}R^T-Q&-RT^{-1}\end{pmatrix}\begin{pmatrix}\mathbf a\\\mathbf l\end{pmatrix}=p\begin{pmatrix}\mathbf a\\\mathbf l\end{pmatrix}.$$

For a stable crystal the roots form complex-conjugate pairs. Take the three with $\operatorname{Im}p_\alpha>0$, assumed distinct, and collect their vectors as columns of $A$ and $B$. Let $J$ exchange the upper and lower halves of a six-vector. $J$ times the matrix above is symmetric, so eigenvectors of different $p$ are orthogonal under $J$. The normalization $2\mathbf a_\alpha\cdot\mathbf l_\alpha=1$ then gives $U^TJU=1$ for the full set
$$U=\begin{pmatrix}A&\bar A\\B&\bar B\end{pmatrix},\qquad\text{hence}\qquad UU^T=J.$$
Read by blocks, this states
$$2\operatorname{Re}(AB^T)=1,\qquad \operatorname{Re}(BB^T)=0.$$
The matrix $L=-2iBB^T$ is therefore real.

A single dislocation has
$$\mathbf u=\frac1\pi\operatorname{Im}\left[A\langle\ln z_\alpha\rangle B^T\right]\mathbf b,$$
where the angle brackets denote a diagonal matrix. On a counterclockwise circuit every logarithm gains $2\pi i$. Thus $\mathbf u$ gains $2\operatorname{Re}(AB^T)\mathbf b=\mathbf b$, while $\boldsymbol\varphi$ gains $2\operatorname{Re}(BB^T)\mathbf b=0$, so no force acts on the line.

For the dipole the logarithms are combined before evaluation:
$$\mathbf u_{\rm dip}=\frac1\pi\operatorname{Im}\left[A\left\langle\ln\frac{z_\alpha-z_{1\alpha}}{z_\alpha-z_{2\alpha}}\right\rangle B^T\right]\mathbf b.$$
The map from $(x,y)$ to $z_\alpha$ is affine, so the ratio is real and negative on the segment from $\mathbf r_1$ to $\mathbf r_2$ for every $\alpha$. All branches have this one cut. Just above it, on the side of $\hat{\mathbf z}\times\mathbf d$, the argument is $-\pi$; just below, it is $+\pi$. The jump, upper side minus lower side, is $-\mathbf b$.

## Correcting the displacement sum

Let $\zeta$ be the complex coordinate measured from the dipole's midpoint, $\delta=z_2-z_1$, and $Z$ the coordinate of a lattice vector $\mathbf R$. A distant image contributes
$$\ln\frac{\zeta-Z+\delta/2}{\zeta-Z-\delta/2}
=\frac{\delta}{\zeta-Z}+O(Z^{-3})
=-\frac{\delta}{Z}-\frac{\delta\zeta}{Z^2}+O(Z^{-3}).$$
In a block symmetric under $\mathbf R\to-\mathbf R$, odd powers of $1/Z$ cancel. The $Z^{-2}$ sum has no unique value in two dimensions: each ring contributes as $R\,dR/R^2$, and the result depends on the block's shape. Its term is linear in $\zeta$. The next surviving terms fall as $R^{-4}$ and leave an error of order $N^{-2}$ for $N$ images on each side.

The spurious part is thus a linear function. Measure
$$\mathbf D_i=\mathbf u(\mathbf r+\mathbf c_i)-\mathbf u(\mathbf r),$$
solve $\mathbf c_i\cdot\mathsf s=\mathbf D_i$ for the $2\times3$ matrix $\mathsf s$, and subtract $\mathbf r\cdot\mathsf s$. In the 270-atom geometry, replacing a block of $\pm12$ by $\pm12$ images with one of $\pm48$ by $\pm12$ changed relative displacements at five points by up to 0.4028 Å. After correction the change was 0.00015 Å.

The corrected field is periodic, but its mean stress is not zero. Write $G_{ij}$ for a mean value of $\partial_iu_j$. Periodicity makes the total mean distortion vanish, and this total is the smooth elastic part plus the jump part:
$$0=\bar\beta^{\rm el}+\frac{(\hat{\mathbf z}\times\mathbf d)\otimes(-\mathbf b)}S.$$
The elastic mean is removed by adding $\mathbf r\cdot G$ to the displacements and $\mathbf c_i\cdot G$ to the cell vectors, where
$$G=-\frac{(\hat{\mathbf z}\times\mathbf d)\otimes\mathbf b}{S}.$$
If a fraction $t$ of this distortion is applied, the mean elastic distortion is $-(1-t)G$. Its cross term with the remaining field vanishes because that field has zero mean, so the added energy per length is
$$\Delta E=\tfrac12(1-t)^2\,S\,G:C:G.$$

In the 1512-atom cell, $\mathbf d=(46.519,47.747)$ Å and $b=2.74114$ Å. The cell vectors acquire the $z$ components
$$\delta c_{1z}=\frac{b\,d_y}{L_y}=\frac{2.74114\times47.747}{94.00}=1.392\ \text{Å},$$
$$\delta c_{2z}=-\frac{b\,d_x}{L_x}=-\frac{2.74114\times46.519}{93.04}=-1.371\ \text{Å}.$$

## Correcting the energy sum

Hold $+\mathbf b$ at the origin and move $-\mathbf b$ by $d\mathbf r$. This extends the cut by an element with jump $-\mathbf b$ and normal $(-dy,dx)/|d\mathbf r|$. Slip along a traction lowers the energy, so the change is minus traction times jump:
$$dE=b_j(-\sigma_{j1}dy+\sigma_{j2}dx)
=b_j(\partial_y\varphi_j\,dy+\partial_x\varphi_j\,dx)
=\mathbf b\cdot d\boldsymbol\varphi.$$
The energy of the opposite pair is therefore, up to a constant,
$$\Phi(\mathbf r)=\frac1\pi\operatorname{Im}\sum_\alpha w_\alpha^2\ln z_\alpha,\qquad \mathbf w=B^T\mathbf b.$$
Since $\sum_\alpha w_\alpha^2=\mathbf b\cdot BB^T\mathbf b=\tfrac i2\,\mathbf b\cdot L\mathbf b$, multiplying $\mathbf r$ by $\lambda$ adds $\kappa\ln\lambda$, with
$$\kappa=\frac{\mathbf b\cdot L\mathbf b}{2\pi}.$$
Reversing $\mathbf r$ adds $\pm i\pi$ to every logarithm. The resulting change is $\pm\operatorname{Re}(\mathbf b\cdot BB^T\mathbf b)=0$, so $\Phi$ is even.

For an isolated dipole define the core energy by
$$E=2E_{\rm core}+\Phi(\mathbf d)-\kappa\ln r_c.$$
On the positive $x$ axis $\Phi=\kappa\ln x$; this convention puts any orientation constant into $E_{\rm core}$. In bcc, inversion maps the $+\mathbf b$ core onto the $-\mathbf b$ core, so the two energies are equal. Otherwise $2E_{\rm core}$ means their sum.

Two dipoles separated by $\mathbf R$ contain two like pairs, each with energy $-\Phi(\mathbf R)$, and two opposite pairs. Half of their interaction belongs to each cell. Since $\Phi$ is even, the opposite pairs combine, and the uncorrected sum is
$$P_{\rm raw}(\mathbf d)=\Phi(\mathbf d)+\sum_{\mathbf R\ne0}[\Phi(\mathbf d-\mathbf R)-\Phi(\mathbf R)].$$
Expanded in $\mathbf d$, its odd terms cancel in a symmetric block. The quadratic terms fall as $R^{-2}$ and depend on the block's shape; the quartic terms converge. Physically, the block's shape sets a uniform stress proportional to $\mathbf d$, whose energy is quadratic in $\mathbf d$. Hence
$$P(\mathbf d)=P_{\rm raw}(\mathbf d)-\tfrac12\sum_{ij}x_ix_jQ_{ij},\qquad \mathbf d=x_1\mathbf c_1+x_2\mathbf c_2.$$

At zero mean stress, shifting one line by a lattice vector reproduces the same array, so $P$ must be periodic. This fixes $Q$. Between $\tfrac34\mathbf c_1$ and $-\tfrac14\mathbf c_1$ the quadratic form changes by $\tfrac12Q_{11}(\tfrac9{16}-\tfrac1{16})=\tfrac14Q_{11}$. Thus
$$Q_{11}=4\left[P_{\rm raw}(\tfrac34\mathbf c_1)-P_{\rm raw}(-\tfrac14\mathbf c_1)\right],$$
and similarly for $Q_{22}$. Between $(\mathbf c_1+\mathbf c_2)/2$ and $(\mathbf c_2-\mathbf c_1)/2$ the diagonal terms cancel and the form changes by $\tfrac12Q_{12}$, so
$$Q_{12}=2\left[P_{\rm raw}\!\left(\tfrac{\mathbf c_1+\mathbf c_2}2\right)-P_{\rm raw}\!\left(\tfrac{\mathbf c_2-\mathbf c_1}2\right)\right].$$
No constant remains free: as $\mathbf d\to0$, the image sum and quadratic form vanish and $P\to\Phi$. The extraction formula is
$$E_{\rm core}=\tfrac12\left[E-P(\mathbf d)+\kappa\ln r_c\right].$$

Two limits show when images matter. For a short dipole in a fixed cell, their energy vanishes as $d^2$. If cell and dipole grow together by a factor $\lambda$, the added logarithms cancel in every image term, and $P-\Phi$ stays constant. A larger cell of the same shape therefore does not remove the image error.

## An independent test with strong anisotropy

Tungsten is nearly isotropic and would test the anisotropic formula weakly. A model cubic medium was therefore used, with $C_{11}=1.0$, $C_{12}=0.7$, $C_{44}=0.8$ eV/Å$^3$, the same crystal orientation, and $\mathbf b=(0.6,0.3,0.8)$ Å.

The independent energy starts from the slipped segment. Its Fourier amplitude, apart from a phase and sign, is
$$\beta^*_{\mathbf k}=\frac{(\hat{\mathbf z}\times\mathbf d)\otimes\mathbf b}{S}\,
\frac{\sin(\mathbf k\cdot\mathbf d/2)}{\mathbf k\cdot\mathbf d/2}.$$
For each $\mathbf k$, minimize the elastic energy over a compatible displacement. With $\sigma^*=C:\beta^*$, $f_j=k_i\sigma^*_{ij}$ and $M_{jk}=k_iC_{ijkl}k_l$, completing the square gives
$$E=\frac S2\sum_{\mathbf k\ne0}\left[\bar\beta^*:C:\beta^*-\bar{\mathbf f}\cdot M^{-1}\mathbf f\right]e^{-k^2w^2}.$$
Leaving out $\mathbf k=0$ imposes zero mean stress. The Gaussian width $w$ makes the core energy finite; that energy cancels between two cells with equal $w$. The leading error is proportional to $w^2$, so widths 0.02 and 0.01 Å were combined as $(4E_{0.01}-E_{0.02})/3$.

One cell had periods $(1,0)$, $(0.3,1.2)$ Å and $\mathbf d=(\mathbf c_1+\mathbf c_2)/2$. The other had periods $(1.5,0)$, $(0,0.9)$ Å and $\mathbf d=0.4\mathbf c_1+0.3\mathbf c_2$. Their energy difference was 0.062612 eV/Å from both the Fourier definition and the corrected image sum. The uncorrected sum gave 0.085437 eV/Å.

## The tungsten calculation

The potential energy is
$$E=\sum_i\left[\tfrac12\sum_{j\ne i}V(r_{ij})-A_F\sqrt{\textstyle\sum_{j\ne i}(r_{ij}-r_\rho)^2}\right],$$
$$V(r)=(r-r_V)^2(c_0+c_1r+c_2r^2),$$
with each term zero beyond its cutoff, $r_\rho=4.400224$ Å or $r_V=3.25$ Å. The remaining parameters are $A_F=1.896373$ eV/Å, $c_0=47.1346499$ eV/Å$^2$, $c_1=-33.7665655$ eV/Å$^3$ and $c_2=6.2541999$ eV/Å$^4$. This potential gives a lattice constant of 3.1652 Å, $C_{11}=3.2608$, $C_{12}=1.2759$ and $C_{44}=1.0025$ eV/Å$^3$. The elastic subtraction must use these constants; a set with a different $\kappa$ would leave an error growing with the logarithm of the line separation.

The calculation proceeds as follows.

1. Build the columns along $[111]$. Around one type of column triangle the heights are $0,b/3,2b/3$ counterclockwise. Put $+\mathbf b$ there: its added heights $0,b/3,2b/3$ give $0,2b/3,b/3$ modulo $b$, the reversed helicity. Put $-\mathbf b$ at the other type.
2. Choose sites separated by nearly half of each period, apply the corrected displacements and tilt the cell.
3. Relax the atoms, keeping the line period at $b$. Check that circuits around both starting triangles still give $+b$ and $-b$.
4. Subtract the bulk energy and apply the extraction formula with the actual $\mathbf d$.

For the 1512-atom cell, $E=3.5260$ and $P=4.2563$ eV/Å. With $r_c=b$ and $\kappa=1.19084$ eV/Å, $\kappa\ln r_c=1.2008$ eV/Å. Both logarithms use lengths in Å, so the unit cancels. Therefore
$$E_{\rm core}=\frac{3.5260-4.2563+1.2008}{2}=0.235\ \text{eV/Å}=0.0046\ \text{hartree/bohr}.$$

A different radius changes the value by $(\kappa/2)\ln(r_c'/r_c)$. Halving $r_c$ lowers it by 0.413 eV/Å and makes it negative, with no change in the total energy. Comparisons need the same radius and orientation convention.

## Error analysis

**Cell size and shape.** The four cells above 600 atoms have core energies within 0.0027 eV/Å of one another; a test required less than 0.03. Without images their spread is 0.1631 eV/Å. The near-square cells from 168 to 1512 atoms all give 0.235–0.236 eV/Å. These values are good to about 0.002 eV/Å. In the 672-atom cell three sites lie equally near the half-period point, and another choice of site or starting displacement gives 0.234 eV/Å. The 90-atom cell gives 0.232 eV/Å for the state found here, but other choices of site or start give 0.196–0.199 eV/Å, so it is not used as evidence of convergence. A fit linear in inverse area to those with at least 270 atoms gives 0.2353 eV/Å, the same as the largest cell.

The two 180-atom cells with an aspect ratio near two give 0.2068 and 0.1939 eV/Å. The cause was not determined: nonlinear elasticity between the lines and a displacement or distortion of the cores are both possible. The "mid shear" in the output is the isolated-pair estimate $2b/(\pi d)$, with $d=|\mathbf d|$. It and the bulk energy ratio printed beside it leave out the periodic images, so they cannot decide between these causes. Cells with a period near 23 Å, elongated or not, should be rejected here even when their Burgers circuits are correct.

**Mean stress.** The tilt was varied by $\pm0.05$ about $t=1$. The energy minimum lies at $t=0.9999$ for 1512 atoms and $t=1.0078$ for 270 atoms. The measured stiffness is 0.946 and 0.700 of the elastic prediction, respectively. The position of the minimum is thus accurate even where the quadratic cost is not. The cause of the reduced stiffness was not isolated.

**In-plane strain.** The dislocated 270-atom cell prefers an in-plane strain of $-5.4\times10^{-4}$. Allowing it at fixed line period would lower the energy by about 0.001 eV/Å per dislocation. The larger residual stress is along the line. Relaxing all six strain components, estimated with the bulk elastic constants, gives a strain of about $-4\times10^{-3}$ along $z$ and lowers the energy by about 0.018 eV/Å per dislocation. The tilt therefore removes only the shear part of the mean stress. The line period is kept at $b$, as the surrounding crystal would keep it for an isolated line; a cell relaxed to zero stress would give a lower value at this size.

**Temperature.** Zone-centre harmonic modes of the 90-atom cell give a free-energy change of about $-0.14$ eV/Å per dislocation at 300 K, relative to the perfect crystal. This number should not be read as the thermal core energy of tungsten. The second neighbours lie at 3.165 Å, just inside the pair cutoff $r_V=3.25$ Å, where the curvature of $V$ drops abruptly from $2(c_0+c_1r_V+c_2r_V^2)\approx6.9$ eV/Å$^2$ to zero. A second-neighbour bond therefore loses its pair stiffness once it is stretched by about 2.7%. The density function also has a curvature jump at $r_\rho$, close to the third neighbours at 4.476 Å. How much of the computed softening comes from these jumps was not determined. The value also depends on the relaxed state and on the sampling: another state of the same cell gives about $-0.11$ eV/Å at the zone centre and about $-0.07$ eV/Å with four wavevectors along the line. A reliable thermal term needs a potential with smooth second derivatives, or forces from electronic-structure theory.

## Relation to real crystals

The computed screw modulus is 159.5 GPa, and real tungsten is also nearly isotropic, with a shear modulus of roughly 160 GPa. The elastic part is therefore in a realistic range. The potential has no explicit electrons or directional $d$ bonding, and its core is polarized: the three inner columns shift along the line by about $\pm0.1\,b$ relative to the next ring, giving two variants. Density-functional calculations find an unpolarized core in tungsten, so the core here differs in structure from the real one; the resulting error in energy was not determined. The pairing of variants changes $E_{\rm core}$ by up to 0.004 eV/Å at 180 atoms and by about 0.001 eV/Å at 270 atoms. For a dipole 1 µm apart, neglecting other lines, the energy per line is
$$0.235+\frac{1.19084}{2}\ln\frac{10^4}{2.741}\approx5.1\ \text{eV/Å}.$$
The core supplies about 5% of it at this choice of $r_c$. This is a static energy. At finite temperature the elastic constants change too, and with them the logarithmic term, so a thermal correction to the core alone would not be enough.

The lattice-sum corrections also apply to the elastic interactions of straight dislocations in Si, Ge or SiC, but these tungsten numbers do not. For lines along the hexagonal axis of SiC the roots $p_\alpha$ coincide, and the normalization used above fails for edge and mixed dislocations. Their pair energy can be taken as the limit of nearly equal roots, or from the closed form for an isotropic plane: for an edge Burgers vector along $x$, $\Phi=\kappa(\ln r+\sin^2\theta)$ with $L_{11}=(C_{11}^2-C_{12}^2)/2C_{11}$. Charged cores would add an electrostatic energy that these sums leave out. If a dislocation there splits into partials, the elastic energy must include every pair of partials, and the stacking-fault energy times the fault width must be subtracted separately. If the core reconstructs along the line, the cell must contain its full repeat length. Without these changes the quantity extracted is not the energy of the cores alone.

The complete values are in the numerical output below.

## Numbers as computed

```
FS: A=1.896373 eV/A, d=4.400224 A, c=3.25 A
FS: c0=47.1346499 eV/A^2, c1=-33.7665655 eV/A^3, c2=6.2541999 eV/A^4
lattice constant 3.16520 A; Burgers length = r_c 2.74114 A
bulk energy per atom -8.90000 eV
C11, C12, C44: 3.2608 1.2759 1.0025 eV/A^3
anisotropy ratio 2*C44/(C11-C12): 1.0101
screw modulus L33: 0.99579 eV/A^3 = 159.5 GPa
b.L.b/(2 pi): 1.19084 eV/A
largest angular part of Phi in W: 3.07e-06 eV/A
anisotropic model C11=1.0 C12=0.7 C44=0.8 eV/A^3, b=(0.6,0.3,0.8) A
model cell a: (1,0),(0.3,1.2) A, d=0.5c1+0.5c2
model cell b: (1.5,0),(0,0.9) A, d=0.4c1+0.3c2
energy a-b, Fourier definition: 0.062612 eV/A
energy a-b, corrected image sum: 0.062612 eV/A
energy a-b, uncorrected image sum: 0.085437 eV/A
change of u with truncation shape, raw: 0.4028 A
change of u with truncation shape, corrected: 0.00015 A
atoms | Lx Ly (A) | E/length | P(d) | E_core | no-image core (eV/A)
  90 | 23.26 22.38 | 1.8332 | 2.5703 | 0.2318 | -0.1011
 168 | 31.01 31.33 | 2.2165 | 2.9470 | 0.2351 | -0.1473
 270 | 38.77 40.29 | 2.5001 | 3.2292 | 0.2359 | -0.1624
 360 | 46.52 44.76 | 2.6711 | 3.4010 | 0.2354 | -0.1590
 672 | 62.02 62.67 | 3.0432 | 3.7725 | 0.2358 | -0.1515
1512 | 93.04 94.00 | 3.5260 | 4.2563 | 0.2353 | -0.1371
 180 | 23.26 44.76 | 2.5751 | 3.3623 | 0.2068 | -0.0494
 180 | 46.52 22.38 | 2.6472 | 3.4601 | 0.1939 | -0.0192
 720 | 46.52 89.53 | 3.4599 | 4.1878 | 0.2365 | 0.0116
 720 | 93.04 44.76 | 3.5509 | 4.2842 | 0.2338 | 0.0106
largest cell d: 46.519 47.747 A
largest cell z-tilts of c1, c2: 1.3923 -1.3706 A
spread above 600 atoms, with images: 0.0027 eV/A
spread above 600 atoms, without images: 0.1631 eV/A
largest deviation from 1512 atoms, 100-600 atoms: 0.0413 eV/A
largest deviation from 1512 atoms, above 600: 0.0015 eV/A
168 atoms: mid shear 0.0773, bulk energy/linear - 1 = -0.0270
1512 atoms: mid shear 0.0262, bulk energy/linear - 1 = 0.0042
best tilt fraction, 270 and 1512 atoms: 1.0078 0.9999
tilt stiffness/elastic, 270 and 1512 atoms: 0.6995 0.9456
in-plane strain left out, 270 atoms: -5.36e-04
its energy per dislocation: 0.00095 eV/A
vibrational free energy at 300 K, rough: -0.1444 eV/A
core energy, largest cell: 0.2353 eV/A = 0.00458 hartree/bohr
core energy extrapolated in 1/area: 0.2353 eV/A
```
